Linear-in-k splitting of the GaAs valence edge along [001]

Take electron energies, with the top of the valence band at Γ as zero, and measure the wavevector k from Γ along the cubic axes x, y, z. GaAs has the point group Td: the cube operations that survive when the two sublattices carry different atoms. Inversion is not among them. With spin–orbit coupling the valence edge is a fourfold level, described by matrices J_x, J_y, J_z of effective spin 3/2 (with ħ removed) and states |m⟩, m = 3/2, 1/2, −1/2, −3/2. The split-off doublet lies an energy Δ0 lower. At first there is no strain and no external field, and time reversal Θ is a symmetry. Curly brackets mean the symmetrized product {A,B} = (AB + BA)/2.

The linear term has the form

H1 = C (k_x V_x + k_y V_y + k_z V_z),

with C real and V_i Hermitian 4×4 matrices to be found. Let an operation of Td take k to Gk, and let the unitary matrix D represent it on the four states. Symmetry requires D H1(k) D† = H1(Gk). An improper operation is inversion times a rotation; since J is an axial vector, only the rotation acts on it. Time reversal sends k to −k and J to −J, so ΘV_iΘ⁻¹ = −V_i.

These conditions fix V_z up to a factor. A rotation by π about z leaves k_z alone, so V_z connects only states whose m differ by an even number. It therefore consists of a 2×2 block on {3/2, −1/2} and another on {1/2, −3/2}. Time reversal maps one block onto the other, leaving the four real parameters of one Hermitian block. Next, a rotation by π/2 about z followed by inversion reverses k_z, so V_z must change sign under the rotation. Diagonal elements do not change and must vanish. Elements with a difference of 2 in m acquire exp(±iπ) = −1 and survive. The two remaining real parameters multiply

{J_z, J_x² − J_y²} and {J_z, {J_x, J_y}}.

Finally, the mirror exchanging x and y keeps k_z. It acts on the spin as J_x → −J_y, J_y → −J_x, J_z → −J_z. The first matrix is unchanged, because both factors change sign; the second changes sign and is forbidden. The threefold rotation about [111] supplies the other components by cyclic exchange:

V_x = (2/√3){J_x, J_y² − J_z²}
V_y = (2/√3){J_y, J_z² − J_x²}
V_z = (2/√3){J_z, J_x² − J_y²}.

The set is consistent with the fourfold operation: J_x → J_y, J_y → −J_x gives V_x → −V_y and V_y → V_x, while the operation takes k_x into −k_y and k_y into k_x directions, as required. The threefold and fourfold operations generate Td, so one constant C is allowed. Its sign reverses when the two sublattices are interchanged with the axes held fixed, because that inverts the crystal and so reverses k relative to it while leaving J unchanged. Were inversion a symmetry, it would leave V_i unchanged while reversing k, giving V_i = −V_i = 0.

Spin–orbit coupling is also necessary. Without it the edge is an orbital triplet X, Y, Z with real functions, and Θ is complex conjugation. The condition ΘV_iΘ⁻¹ = −V_i makes V_i imaginary and antisymmetric, hence a combination of orbital angular momenta L_x, L_y, L_z. For V_z the rotation by π about z leaves only L_z. The fourfold operation demands a sign change, but L_z has none, so no linear term remains.

The double degeneracy on the [001] line follows from symmetry before any matrix is evaluated. Two mirrors contain this line. On the spin they act as rotations by π about the perpendicular axes [110] and [1−10]; call these M1 and M2. Conjugation by M2 reverses the axis of M1:

M2 M1 M2⁻¹ = M1⁻¹ = −M1,

because M1² is a rotation by 2π, equal to −1 for half-integer spin. Thus M1M2 = −M2M1. Both commute with the full Hamiltonian H(k_z). If M1ψ = μψ, then M1(M2ψ) = −μ(M2ψ). The states ψ and M2ψ have different eigenvalues of a unitary operator, are orthogonal, and share one energy. Every level on this line is at least double, whatever the power of k_z.

The opposite slopes follow from the trace. Since Θ is antiunitary, Tr(ΘV_zΘ⁻¹) = (Tr V_z)* = Tr V_z. It also equals −Tr V_z, so the trace vanishes. A traceless 4×4 matrix whose eigenvalues all occur in pairs has the spectrum c, c, −c, −c.

To find c, use J_± = J_x ± iJ_y, which gives

J_x² − J_y² = (J_+² + J_−²)/2.

The steps J_+|−1/2⟩ = 2|1/2⟩ and J_+|1/2⟩ = √3|3/2⟩ give ⟨3/2|J_x² − J_y²|−1/2⟩ = √3. Likewise ⟨1/2|J_x² − J_y²|−3/2⟩ = √3. Symmetrizing with J_z multiplies an element by the mean of its two m values, +1/2 in the first case and −1/2 in the second. With the prefactor 2/√3,

⟨3/2|V_z|−1/2⟩ = 1, ⟨1/2|V_z|−3/2⟩ = −1.

Each block squares to one, hence V_z² = 1 and

E = +Ck_z (twice), E = −Ck_z (twice).

The states of slope +C are (|3/2⟩ + |−1/2⟩)/√2 and (|1/2⟩ − |−3/2⟩)/√2; reversing the relative signs gives slope −C. The linear term thus mixes heavy and light character equally. Time reversal takes a state on one line at k_z to the other line at −k_z with the same energy.

This pattern belongs to [001]. For a general direction write the four states as a product of two two-valued labels. Pauli matrices τ distinguish the pairs {3/2, 1/2} and {−1/2, −3/2}; σ acts within a pair. Inserting the spin matrices gives

V_x = (√3/2)τ_yσ_y − σ_x/2
V_y = −(√3/2)τ_yσ_x + σ_y/2
V_z = τ_xσ_z.

Each squares to one. Multiplying out the mixed products gives

V_yV_z + V_zV_y = √3 τ_zσ_y
V_zV_x + V_xV_z = √3 τ_zσ_x
V_xV_y + V_yV_x = √3 τ_y.

The three matrices on the right, without √3, square to one and anticommute with each other. Therefore

H1² = C²[k² + √3(k_yk_z τ_zσ_y + k_zk_x τ_zσ_x + k_xk_y τ_y)],

and the round bracket has eigenvalues ±s, each double, with s² = k_x²k_y² + k_y²k_z² + k_z²k_x². Time reversal makes the spectrum of H1 symmetric about zero, so

E = ±C √(k² ± √3 s),

with independent signs. On [001] s = 0 and the two doublets return. On [111] s = k²/√3, giving slopes √2C, 0, 0, −√2C. On [110] s = k²/2 and four different slopes appear.

Symmetry permits C but does not say where it comes from. One mechanism couples the p-like triplet to a remote orbital doublet u, v at energy E_e, with u like 2z² − x² − y² and v like x² − y². Let the k·p coupling have strength R and the spin–orbit coupling strength D. The row of the Hamiltonian from orbital i = X, Y, Z to (u, v) is

i(R k_i a_i + D σ_i b_i),

a_x = (−1/√6, 1/√2), a_y = (−1/√6, −1/√2), a_z = (2/√6, 0).

Here σ_i acts on real spin. It is axial, so the mirror exchanging x and y gives it an extra sign relative to k. This interchanges the roles of u and v: b_i = (a_i^v, −a_i^u), the superscripts naming components. Second-order elimination of the doublet gives −1/E_e times the row multiplied by its adjoint. The dot products are a_z·b_x = 1/√3, a_z·b_y = −1/√3 and a_z·b_z = 0, so the part linear in k_z is

−[RDk_z/(√3E_e)] [ |Z⟩⟨X|σ_x − |Z⟩⟨Y|σ_y + h.c. ].

Evaluate it between

|3/2⟩ = −(X + iY)↑/√2, |−1/2⟩ = [(X − iY)↑ + 2Z↓]/√6.

Only Z↓ contributes. The second bracket turns it into (X + iY)↑, because σ_x↓ = ↑ and σ_y↓ = −i↑. The overlap with ⟨3/2| is −√2, and the factor 2/√6 makes the element of the bracket −2/√3. Hence, to leading order in D/E_e,

|C| = 2|RD|/(3|E_e|).

The k·p link alone gives terms even in k, and the spin–orbit link alone gives none that depend on k. For R = 0.5 eV nm, D = 0.01 eV and E_e = 3 eV the formula gives 2 × 0.5 × 0.01/9 eV nm = 1.111 meV nm. Diagonalizing the ten-state Hamiltonian gives the same value to the digits shown. These inputs illustrate the mechanism and are not an estimate for GaAs.

The quadratic terms decide how far the linear law reaches. With Luttinger parameters γ1, γ2 and free-electron mass m0, define

A = γ1ħ²/(2m0), B = 2γ2ħ²/(2m0).

On [001] they add −Ak² + Bk²(J_z² − 5/4), where k now means k_z. The last bracket is +1 for m = ±3/2 and −1 for m = ±1/2. Within each block of V_z the Hamiltonian is −Ak² plus a matrix with diagonal ±Bk² and off-diagonal element +Ck or −Ck. Both blocks give

E = −Ak² ± √(B²k⁴ + C²k²).

The two terms under the root are equal at k* = |C|/B. For k ≪ k* the slopes are ±C. For k ≫ k* expansion of the root gives

E ≈ −Ak² ± [Bk² + C²/(2B)],

the usual heavy and light bands, moved by a constant.

The upper doublet has its maximum away from Γ. Put u = |k|/k* and a = A/B; then

E/(|C|k*) = −au² + u√(1 + u²).

With u = sinh t the right side becomes a/2 − (a cosh 2t − sinh 2t)/2. It is stationary when tanh 2t = 1/a, which needs a > 1, meaning that both ordinary bands curve downward. Then cosh 2t = a/√(a² − 1), and

u² = [a/√(a² − 1) − 1]/2, E_max = |C|k*[a − √(a² − 1)]/2.

This is the maximum on the [001] line, not necessarily the highest point of the band.

For numbers, take round values in the rough regime of GaAs: C = 0.3 meV nm, γ1 = 7, γ2 = 2, Δ0 = 340 meV. With ħ²/(2m0) = 38.10 meV nm², A = 266.7 and B = 152.4 meV nm². Then

k* = 0.3/152.4 = 1.97 × 10⁻³ nm⁻¹, |C|k* = 0.59 µeV.

At k = 0.1k* the doublets lie at 0.0490 and −0.0697 µeV. Half their difference is 0.05935 µeV, close to the linear value 0.05906 µeV; their mean, −0.0103 µeV, is −Ak². At k* both are already below the edge, at −0.198 and −1.869 µeV. With a = 1.75 the maximum lies at 0.331k*, only 0.093 µeV above Γ. The band top lies elsewhere: with a third Luttinger parameter γ3 = 2.9, the heavy branch √2|C|k − (γ1 − 2γ3)ħ²k²/(2m0) on the ⟨111⟩ lines peaks at 2.36k*, 0.98 µeV above Γ.

At 300 K, k_BT = 25.9 meV. A heavy hole of this kinetic energy moving along [001] has k = 0.476 nm⁻¹, about 240k*, where, in this four-state model, the linear term shifts its energy by only 0.295 µeV = C²/(2B). Only the order of magnitude is reliable: the cubic term assumed below would change this to 0.91 or 0.018 µeV depending on its sign relative to C. This smallness is special to [001] and the other cubic axes; one degree off the axis the heavy pair is already split by about 17 µeV. On [111] the slopes ±√2C belong to the heavy states, and with γ3 = 2.9 the shifts at the same kinetic energy are ±0.32 meV, still far below k_BT. The temperature at which k_BT equals |C|k* is 6.9 mK. Scattering is equally decisive: a mobility μ = 400 cm²/Vs and the [001] heavy mass m0/(γ1 − 2γ2) = 0.333m0 give τ = μm/e = 76 fs and a broadening ħ/τ = 8.7 meV. The splitting near Γ is therefore unresolved under these conditions.

Axial strain along [001] adds (δ/2)(J_z² − 5/4), where δ is the signed heavy–light splitting at Γ. The diagonal ±Bk² becomes ±(Bk² + δ/2), so

E = −Ak² ± √[(Bk² + δ/2)² + C²k²].

For nonzero δ, and k so small that both |C|k and Bk² are much less than |δ|, the linear term enters as ±C²k²/|δ|: the doublets remain, but their slope along [001] at Γ is zero. For k in the plane normal to the strain axis a linear splitting survives: the τ_y terms of V_x and V_y connect m with −m, so in this four-state model each strained doublet splits with slopes ±(√3/2)C. Linear terms induced by the strain itself are left out. With the deformation potential |b| = 2 eV, |δ| = 2|b||ε_zz − ε_xx|. A strain difference of 3 × 10⁻⁷ already gives |δ| = 2|C|k*, and 10⁻⁵ gives 40 µeV.

Other omissions have different ranges. The split-off band couples to the light states through √2Bk², since their orbital energies differ by 3Bk² and the mixing weight is √2/3. With the linear term left out, second order raises the light doublet by 2B²k⁴/Δ0: 2 × 10⁻⁶ µeV at k*, but diagonalization gives 7.6 meV at the thermal k above. A term k_z³V_z is also allowed. For an assumed coefficient of 1 meV nm³ it is 1.3 × 10⁻⁵ of the linear term at k* and 0.75 of it at the thermal k. With γ3 = 2.9 the heavy mass along [111] is m0/(γ1 − 2γ3) = 0.83m0, so the [001] mass cannot serve for all directions. At 10¹⁶ holes per cm³, a single isotropic heavy band with the [001] mass has a Fermi energy of 0.51 meV at zero temperature, small beside k_BT at 300 K.

The band parameters, mobility and C are round inputs meant to give the order of magnitude for bulk GaAs; they are not results of this calculation. A strained channel breaks the assumption of a fourfold edge. At a strain difference of 10⁻³ the same deformation potential gives a splitting of 4 meV, thousands of times |C|k*, and removes the linear slope at Γ along the strain axis, though not for k in the plane of the channel. An electric field also breaks translation symmetry: the potential energy changes by |C|k* over 1/k* = 508 nm at only 0.012 V/cm. This is an order-of-magnitude criterion for field mixing, not a breakdown field. The two doublets with slopes ±C on [001] are thus a property of the unstrained bulk edge. With the values used here, the linear term splits thermal heavy holes on [111] by 0.64 meV. This is well below k_BT at room temperature and also below the lifetime broadening, which is 3.5 meV for the [111] mass and the same mobility. Terms cubic in k, which can matter at thermal k, are left out of this comparison. The remaining figures are in the numerical output.

Numbers as computed

```
allowed linear terms, Td with spin: 1 (count)
allowed linear terms, inversion added: 0 (count)
allowed linear terms, Td without spin: 0 (count)
microscopic model: R = 0.5 eV nm, D = 0.01 eV, E_e = 3.0 eV
  split-off energy in that model = 0.34 eV
  slope by diagonalization = 1.1111 meV nm
  slope by leading-order formula = 1.1111 meV nm
input C = 0.3 meV nm
input gamma1, gamma2, gamma3 = 7.0, 2.0, 2.9 (no unit)
input split-off energy = 340 meV
input |b| = 2.0 eV
input cubic coefficient = 1.0 meV nm^3
input mobility = 400 cm2/Vs
input temperature = 300 K
input hole density = 1e+16 cm^-3
slopes along [001] = -0.3000, -0.3000, 0.3000, 0.3000 meV nm
slopes along [110] = -0.4098, -0.1098, 0.1098, 0.4098 meV nm
slopes along [111] = -0.4243, 0.0000, 0.0000, 0.4243 meV nm
hbar^2/2m0 = 38.100 meV nm^2
A = 266.70 meV nm^2
B = 152.40 meV nm^2
A/B = 1.750 (no unit)
crossover k* = 1.9685e-03 nm^-1
length 1/k* = 508 nm
energy C k* = 0.5906 micro-eV
k = 0.1 k*: doublets at 0.04902 and -0.06968 micro-eV
k = 1 k*: doublets at -0.19830 and -1.86864 micro-eV
k = 10 k*: doublets at -43.99700 and -162.69688 micro-eV
upper maximum on [001]: k = 6.5072e-04 nm^-1
upper maximum on [001]: k/k* = 0.3306 (no unit)
upper maximum on [001]: height = 0.0927 micro-eV
thermal energy kT = 25.85 meV
temperature with kT = C k*: 6.85 mK
thermal heavy-hole k = 0.4756 nm^-1
shift by linear term at thermal k = 0.2953 micro-eV
heavy mass [001] = 0.333 m0
heavy mass [111] = 0.833 m0
scattering time = 75.8 fs
lifetime broadening hbar/tau = 8.68 meV
strain difference giving edge splitting 2 C k* = 2.95e-07 (no unit)
edge splitting at strain difference 1e-5 = 40.0 micro-eV
split-off shift of light doublet at k* = 2.05e-06 micro-eV
split-off shift of light doublet at thermal k = 7.59 meV
cubic/linear ratio at k* = 1.29e-05 (no unit)
cubic/linear ratio at thermal k = 0.75 (no unit)
Fermi k, heavy holes only, [001] mass, T = 0: 0.0667 nm^-1
Fermi energy for the same case = 0.508 meV
field with energy drop C k* over 1/k* = 0.0116 V/cm
```
